The MICZ-Kepler problem: so(4) symmetry, spectrum and degeneracy, part 2

A spinless, nonrelativistic charged particle moves in the potential λ/r² − 2Z/r (Z > 0) around a fixed monopole of strength s; the matched case is λ = s². Rydberg units: ħ = 1, mass 1/2, e² = 2, lengths in bohr, energies in Ry. Here π = −i∇ − A, curl A = s r̂/r², with unit radial vector r̂.

Part I starts from the commutators

[x_i, π_j] = iδ_ij,  [π_i, f] = −i∂_i f,  [π_i, π_j] = i(∂_i A_j − ∂_j A_i) = iε_ijk s x_k/r³.  (1)

With J = r×π − s r̂ and p = −i(1/r)∂_r r,

H_λ = p² + (J² − s² + λ)/r² − 2Z/r,  H = p² + J²/r² − 2Z/r.  (11)

With T = r̂×J − i r̂, W = sJ + ½{J², r̂} (braces are anticommutators) and R = Tp + W/r − Z r̂, [H, R] = 0 and

[J², r̂] = 2iT,  [J², T] = −2iW,  [J², W] = ½{J², 2iT} = i{J², T}.  (13)

R·J = J·R = sZ.  (20)

Assuming that J and R are Hermitian on a level E < 0 and keep it invariant, J and K = R/√(−E) close so(4). With n = Z/√(−E), J1 = (J + K)/2 and J2 = (J − K)/2,

J1² = ¼(J² + K² + 2J·K) = ¼((n + s)² − 1),  J2² = ¼((n − s)² − 1).  (22)

The level consists of copies of (j1, j2), j1 = (n − 1 + s)/2, j2 = (n − 1 − s)/2, each of dimension n² − s², with z components m1, m2.

Part II separates variables in the gauges A_N and A_S, with ψ_N = e^(2isφ)ψ_S; ψ_N is regular on the positive z axis, ψ_S on the negative, both single-valued. For J_z = m, ψ_N ∝ f(θ)e^(i(m+s)φ) with m ± s integers, and

J_± = e^(±iφ)[±∂_θ − b_m],  b_m = (m cosθ + s)/sinθ.  (24)

J² f = −f″ − cotθ f′ + (m² + 2ms cosθ + s²)/sin²θ · f.  (25)

### The angular eigenvalue problem

With x = cosθ, the derivative terms become −((1 − x²)f_x)_x, and the last factor splits into partial fractions, as is checked by putting them over 1 − x²:

U(x) = α²/(2(1 − x)) + β²/(2(1 + x)),  α = |m + s|,  β = |m − s|.

Near x = 1 the two solutions behave as (1 − x)^(±α/2), that is θ^(±α), or as 1 and ln θ when α = 0. Regularity of ψ_N selects θ^α, since θ^α e^(i(m+s)φ) is the smooth combination. In the same way regularity of ψ_S selects (1 + x)^(β/2). Write f = wP with w = (1 − x)^(α/2)(1 + x)^(β/2), let g = w′/w = −α/(2(1 − x)) + β/(2(1 + x)), and let M = (α + β)/2 = max(|m|, |s|). Primes now denote d/dx. Then

((1 − x²)f′)′/w = (1 − x²)P″ + [2(1 − x²)g − 2x]P′ + [((1 − x²)g)′ + (1 − x²)g²]P.

The pieces are (1 − x²)g = ½[β − α − (α + β)x], whose derivative is −M, and

(1 − x²)g² = α²(1 + x)/(4(1 − x)) + β²(1 − x)/(4(1 + x)) − αβ/2 = U − M²,

where (1 ± x)/(1 ∓ x) = 2/(1 ∓ x) − 1 was used. The singular term U drops out of J²f = af, which becomes the Jacobi equation

(1 − x²)P″ + [β − α − (2M + 2)x]P′ + [a − M(M + 1)]P = 0.  (26)

The derivative terms map x^k to −k(k + 2M + 1)x^k plus lower powers. These diagonal entries are distinct for different k, so there is exactly one polynomial solution of each degree k = 0, 1, 2, …, with a = M(M + 1) + k(k + 2M + 1) = (M + k)(M + k + 1). Polynomials are dense in the square-integrable functions with weight w², so the functions wP form a complete set for each m. Eigenfunctions of a symmetric operator with different eigenvalues are orthogonal, so a complete set leaves no room for a further eigenvalue. Thus a = j(j + 1) with j = max(|m|, |s|) + k, each value once for each m.

Reading this at fixed j: |m| − |s| is an integer, so j takes the values |s|, |s| + 1, …, and a given j occurs for m = −j, …, j, once each. These 2j + 1 functions are the monopole harmonics. For m = j the polynomial is constant and

Y = sin^(j+s)(θ/2) cos^(j−s)(θ/2) e^(i(j+s)φ),

whose logarithmic derivative [(j + s)(1 + cosθ) − (j − s)(1 − cosθ)]/(2 sinθ) equals b_j, so J_+ annihilates it by (24).

If 2s is not an integer, one may still demand single-valuedness in the gauge A_N and take the less singular solution at the negative axis, but rotational symmetry is then lost. For s = 0.3 the lowest values are a = M(M + 1) with M = 0.3 at m = −0.3 and M = 0.7 at m = 0.7; the numerical diagonalization gives 0.39 and 1.19. The state f = cos^0.6(θ/2) at m = −0.3 has no partner with a = 0.39 at m = 0.7, although J_+ does not annihilate it: (24) gives J_+ f ∝ tan(θ/2) f, which diverges on the negative axis as cos^(−0.4)(θ/2) and so leaves the allowed set of functions. This is a case where the operator identities of Part I hold and its assumption about states fails.

### The radial equation

For ψ = (u(r)/r)Y the operator p² acts as −d²/dr² on u. Writing the centrifugal constant as l(l + 1),

−u″ + l(l + 1)u/r² − 2Zu/r = Eu,  l(l + 1) = j(j + 1) − s² + λ.  (27)

For the matched Hamiltonian l = j. Near r = 0 the solutions behave as r^(l+1) and r^(−l). The second is square-integrable only for l < 1/2. For s ≠ 0 every j is at least 1/2, so normalizability alone selects r^(j+1) and no boundary condition has to be chosen; for s = 0, j = 0 the condition u(0) = 0 of hydrogen applies. Put E = −κ² with κ > 0 and u = r^(l+1)e^(−κr)F. Differentiating twice,

u″ = r^(l+1)e^(−κr)[F″ + 2((l + 1)/r − κ)F′ + (l(l + 1)/r² − 2κ(l + 1)/r + κ²)F].

The terms l(l + 1)/r² and κ² cancel in (27), and multiplication by −r leaves

rF″ + (2l + 2 − 2κr)F′ + (2Z − 2κ(l + 1))F = 0.

With F = Σ c_k r^k the coefficient of r^k gives

(k + 1)(k + 2l + 2)c_(k+1) = [2κ(k + l + 1) − 2Z]c_k.  (28)

If the series does not end, (k + 1)c_(k+1)/c_k tends to 2κ and exceeds 3κ/2 from some k on, so |F| grows at least as fast as e^(3κr/2) and u is not normalizable. The series ends at degree n_r when κ = Z/(n_r + l + 1). There is exactly one bound solution for each n_r = 0, 1, 2, …, with

E = −Z²/(n_r + l + 1)².  (29)

For λ = s² this is E = −Z²/n² with n = n_r + j + 1 = |s| + 1, |s| + 2, …. A given n is reached by j = |s|, …, n − 1, each with one radial function and 2j + 1 harmonics. Since 2j + 1 = (j + 1)² − j², the sum telescopes:

Σ (2j + 1) over j = |s|, …, n − 1 equals n² − s².  (30)

Every n allowed by the algebra exists, and (30) is the dimension of one copy of (j1, j2). Compared with hydrogen, the monopole removes the states with j < |s| and, for half-odd s, shifts n to half-odd values; the ground level has n = |s| + 1, binding energy Z²/(|s| + 1)² and degeneracy 2|s| + 1.

### The action of R on the separated states

The assumption of Part I can now be proved. Let c be the matrix element of a component r̂_i between harmonics with j′ on the left and j on the right, and a′ = j′(j′ + 1), a = j(j + 1). By (13) the element of T_i is t = (a′ − a)c/(2i). For j′ ≠ j the term sJ does not contribute, and the element of W_i is w = (a′ + a)c/2. The second relation in (13) says (a′ − a)t = −2iw, so [(a′ − a)² − 2(a′ + a)]c = 0. With y = j + ½ and a = y² − ¼ the bracket is (y′² − y²)² − 2(y′² + y²) + 1 = ((y′ + y)² − 1)((y′ − y)² − 1). For j′ ≠ j the first factor is positive, so c vanishes unless j′ = j ± 1. On u the operator p is −i d/dr, so the part of R_i leading from j to j′ ≠ j is c[−½(a′ − a)d/dr + (a′ + a)/(2r) − Z]:

j′ = j − 1:  c j [d/dr + j/r − Z/j],

j′ = j + 1:  c (j + 1)[−d/dr + (j + 1)/r − Z/(j + 1)].

By (28), c_1/c_0 = κ − Z/(j + 1), so u = r^(j+1)[1 − Zr/(j + 1) + …]. The first operator turns this into a function starting at r^j, the regular behaviour for j − 1; at j = |s| there is no lower harmonic and the term is absent. In the second operator, −d/dr + (j + 1)/r annihilates r^(j+1) and turns −Zr^(j+2)/(j + 1) into +Zr^(j+1)/(j + 1), which the constant term cancels, so the result starts at r^(j+2), the regular behaviour for j + 1. For j′ = j, both t and w vanish, being elements of commutators with J² between equal eigenvalues, and R_i acts as −Zc. The factor e^(−κr) is kept in all three cases. So R maps regular, decaying functions to regular, decaying functions, and since [H, R] = 0 they have the same energy. Integration by parts produces boundary terms of the form u_(j′) u_j at r = 0 and infinity, which vanish, so R is Hermitian on the level. J acts only on the harmonics, and (24) turns wP at m into a function of the same form at m ± 1 when α and β are integers, because J is a smooth operator in the gauge that is regular at each pole.

For j > 0, the vanishing of the diagonal element of W_z gives sm + j(j + 1)⟨cosθ⟩ = 0, and with R_z acting as −Z⟨cosθ⟩ and Z/√(−E) = n,

⟨jm|cosθ|jm⟩ = −sm/(j(j + 1)),  ⟨njm|K_z|njm⟩ = snm/(j(j + 1)).  (31)

States of definite j and m ≠ 0 have a charge distribution displaced along the axis, which parity forbids for s = 0. The state with m = j = n − 1 is alone at its m, so it is an eigenstate of K_z, with eigenvalue sn(n − 1)/((n − 1)n) = s for n > 1. In (j1, j2) it is the state m1 = j1, m2 = j2. Thus j1 + j2 = n − 1 and j1 − j2 = s can be read from this one state, sign included.

### The unmatched potential

Equation (29) holds for any λ with the root

l = −½ + √((j + ½)² − s² + λ),  (32)

provided the radicand is positive at j = |s|, that is λ > −|s| − ¼; below that value the solutions oscillate without end as r → 0 and the particle falls to the centre. The states (j, n_r + 1) and (j + 1, n_r) are degenerate only if l rises by exactly 1. With δ = λ − s², squaring √((y + 1)² + δ) = 1 + √(y² + δ) gives y = √(y² + δ), so δ = 0. For any other λ these pairs split, and no conserved vector can connect them as R does. Isolated coincidences between neighbouring j remain possible when l rises by a larger integer: for s = 6 and λ = 0, (32) gives l = −½ + √6.25 = 2 at j = 6 and l = −½ + √20.25 = 4 at j = 7, so (6, n_r + 2) and (7, n_r) are degenerate. For |s| + λ < 3/4 the lowest j has l < 1/2, both solutions at the origin are normalizable, and (29) holds for the choice of the regular solution r^(l+1).

### Worked example

Take the model parameters Z = 1 and s = 1/2, the smallest monopole allowed, with λ = s² = 0.25 and a fixed centre; 1 Ry = 13.605693 eV. The three lowest levels have n = 3/2, 5/2, 7/2.

For n = 3/2: E = −1/1.5² = −0.44444 Ry = −6.047 eV. The degeneracy is 2.25 − 0.25 = 2, the only j is 1/2, and (j1, j2) = (1/2, 0). From (22), J1² = (2² − 1)/4 = 0.75, J2² = (1² − 1)/4 = 0, and J·K = sn = 0.75, which is their difference.

For n = 5/2: E = −1/2.5² = −0.16000 Ry = −2.177 eV. The degeneracy is 6.25 − 0.25 = 6 = 2 + 4 from j = 1/2, 3/2, and (j1, j2) = (1, 1/2), with J1² = 2, J2² = 0.75 and J·K = 1.25.

For n = 7/2: E = −1/3.5² = −0.08163 Ry = −1.111 eV. The degeneracy is 12.25 − 0.25 = 12 = 2 + 4 + 6, and (j1, j2) = (3/2, 1), with J1² = 3.75, J2² = 2 and J·K = 1.75.

The two lowest levels are separated by 0.44444 − 0.16000 = 0.28444 Ry = 3.870 eV. In every level one label is integer and the other half-odd, so this system realizes Spin(4).

In the ground doublet J2 = 0, so K = J on the level and K_z = m = ±0.5. Equation (31) gives ⟨cosθ⟩ = −(0.5)(0.5)/0.75 = −0.3333 for m = +1/2 and +0.3333 for m = −1/2. At n = 5/2, m1 runs over −1, 0, 1 and m2 over ±1/2. For m = 3/2 the only pair is (1, 1/2), with K_z = +0.5 = s. For m = 1/2 the pairs are (1, −1/2) and (0, 1/2), with K_z = +1.5 and −0.5. For m = −1/2 and −3/2 the signs are reversed. These are the eigenvalues found numerically from the matrix of R_z. Their sum at m = 1/2 is 1, equal to the trace given by (31), 5/6 from j = 1/2 plus 1/6 from j = 3/2. At each m of this level the spectrum of K_z is not symmetric about zero, whereas j1 = j2 would make it symmetric through the exchange of m1 and m2.

Without the added potential, λ = 0, equation (32) gives l = −½ + √0.75 = 0.36603 for j = 1/2 and l = −½ + √3.75 = 1.43649 for j = 3/2. The first value is below 1/2, so the j = 1/2 energies refer to the regular boundary condition. The ground doublet moves to −1/1.36603² = −0.53590 Ry. The level n = 5/2 splits into j = 1/2, n_r = 1 at −1/2.36603² = −0.17863 Ry and j = 3/2, n_r = 0 at −1/2.43649² = −0.16845 Ry, which are 0.01018 Ry = 0.139 eV apart. All three lie below their matched values because a repulsive term has been removed.

The numerical check printed below tests the main operator identities on Taylor expansions of arbitrary functions in both gauges, with largest absolute residual 2·10⁻¹⁴, and it tests the energies, counted degeneracies and K_z eigenvalues on grids for s = 0, ±1, 1/2 and 3/2.

### What each derivation assumes

Both derivations share the model (spinless particle, no relativity, fixed point centre) and the reduction (11). They part after that.

The algebraic derivation uses only the commutators (1) up to equation (20). That stretch needs no wavefunction and no condition on s, and its relations hold in every gauge; the gauge A_N serves only to write p explicitly as −i(1/r)∂_r r. Its single global input is that J and R are Hermitian on a bound level and keep it invariant. From this it obtains the quantization of s as the difference of two angular momentum labels, the allowed energies, the labels j1 and j2 with the sign of their difference, and the reason why different j are degenerate. It depends on both special features of H, the 1/r potential and λ = s². Once either is changed this R is no longer conserved, and the argument above yields only the (2j + 1)-fold rotational multiplets and no energies. This does not exclude degeneracies of another origin: with λ = s² and the potential r² in place of −2Z/r, the radial equation has l = j and E = 4n_r + 2j + 3, so (j, n_r + 1) and (j + 2, n_r) coincide. It cannot establish that a level exists or how many copies of (j1, j2) it contains, and it cannot verify its own global input; the case s = 0.3 shows that this input is a real condition.

The derivation by separation assumes regularity and single-valuedness in two gauge patches, normalizability, and a boundary condition at r = 0 only where l < 1/2. The quantization of s enters before any eigenvalue is computed, through the phase e^(2isφ). Completeness of the Jacobi polynomials and uniqueness of the radial solution give existence and multiplicity, and the method works for every λ > −|s| − ¼. Taken alone, it finds the degeneracy as a coincidence of (29) at l = j. The list j = |s|, …, n − 1 is compatible with |j1 − j2| = |s| and j1 + j2 = n − 1, but it is the same for s and −s, so it does not fix the sign of j1 − j2. That sign, and an explicit conserved vector that connects different j and closes the algebra with J, come from R.

The statement that a level is exactly one irreducible representation is obtained here by combining the two routes: the separated solutions prove the invariance and Hermiticity assumed by the algebra, the algebra then makes each level a sum of copies of dimension n² − s², and the count (30) fixes the number of copies at one.

Calculated quantities

```
largest residual of operator identities: 2e-14
check s=0.0, Z=1: counted degeneracies [1, 4, 9], lowest E=-1.00000 Ry
check s=1.0, Z=2: counted degeneracies [3, 8, 15], lowest E=-1.00000 Ry
check s=-1.0, Z=1: counted degeneracies [3, 8, 15], lowest E=-0.25000 Ry
check s=1.5, Z=1: counted degeneracies [4, 10, 18], lowest E=-0.16000 Ry
s=0.3: lowest J^2 at m=-0.3: 0.39; at m=0.7: 1.19
example: Z=1, s=0.5, lam=s^2=0.25; 1 Ry = 13.605693 eV
n=1.5: E numeric=-0.44444 Ry, formula=-0.44444 Ry = -6.0470 eV
   counted=2, n^2-s^2=2, j=[0.5], j1=0.500, j2=0.000
   J1^2=0.750, J2^2=0.000, J.K=sn=0.750
n=2.5: E numeric=-0.16000 Ry, formula=-0.16000 Ry = -2.1769 eV
   counted=6, n^2-s^2=6, j=[0.5, 1.5], j1=1.000, j2=0.500
   J1^2=2.000, J2^2=0.750, J.K=sn=1.250
n=3.5: E numeric=-0.08163 Ry, formula=-0.08163 Ry = -1.1107 eV
   counted=12, n^2-s^2=12, j=[0.5, 1.5, 2.5], j1=1.500, j2=1.000
   J1^2=3.750, J2^2=2.000, J.K=sn=1.750
gap n=2.5 to n=1.5: 0.28444 Ry = 3.870 eV
n=2.5, m=-1.5: K_z eigenvalues -0.500
n=2.5, m=-0.5: K_z eigenvalues -1.500 +0.500
n=2.5, m=+0.5: K_z eigenvalues -0.500 +1.500
n=2.5, m=+1.5: K_z eigenvalues +0.500
ground level m=+0.5: J^2=0.7500, <cos theta>=-0.3333, K_z=+0.500
ground level m=-0.5: J^2=0.7500, <cos theta>=+0.3333, K_z=-0.500
lam=0, j=0.5, n_r=0: l'=0.36603, n_eff=1.36603, E=-0.53590 Ry
lam=0, j=0.5, n_r=1: l'=0.36603, n_eff=2.36603, E=-0.17863 Ry
lam=0, j=1.5, n_r=0: l'=1.43649, n_eff=2.43649, E=-0.16845 Ry
lam=0 splitting of n=2.5: 0.01018 Ry = 0.139 eV
```
